# Superexchange through a ligand at 180 and 90 degrees: a numerical check

```python
"""Superexchange through a ligand, tested by exact diagonalization.
Result under test, with H_eff = J S1.S2 and J = E_triplet - E_singlet:
 180 deg, one p orbital: J = 4 t^4/Delta^2 * (1/U + 2/(2 Delta + Upp))
 90 deg, two p orbitals: J = -4 t^4/Delta^2 * 2 JH/((2 Delta + U')^2 - JH^2)
t: metal-ligand hopping; Delta: cost of moving a hole from metal to ligand;
U: repulsion of two holes on a metal; Upp: same in one ligand p orbital;
JH: ligand Hund exchange; U' = Upp - 2 JH: repulsion in different p orbitals.
A general bond angle and metal-ligand repulsion Upd are tested as well.
Energies are in eV. The many-body matrices are built from fermion operators.
"""
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto


@lru_cache(maxsize=None)
def sector(norb, npart):
    """Spin-summed operators E[p][q] and bases of singlets and triplets."""
    nmode = 2 * norb
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    parity = sp.csr_matrix(np.diag([1.0, -1.0]))
    ann = []
    for k in range(nmode):
        op = sp.identity(1, format="csr")
        for _ in range(k):
            op = sp.kron(op, parity, format="csr")
        op = sp.kron(op, lower, format="csr")
        op = sp.kron(op, sp.identity(2 ** (nmode - k - 1)), format="csr")
        ann.append(op)
    keep = np.array([i for i in range(2 ** nmode)
                     if bin(i).count("1") == npart])

    def hop(a, b):
        return (ann[a].T @ ann[b]).tocsr()[keep][:, keep].toarray()

    E = [[hop(2 * p, 2 * q) + hop(2 * p + 1, 2 * q + 1)
          for q in range(norb)] for p in range(norb)]
    splus = sum(hop(2 * p, 2 * p + 1) for p in range(norb))
    sz = 0.5 * sum(hop(2 * p, 2 * p) - hop(2 * p + 1, 2 * p + 1)
                   for p in range(norb))
    s2 = splus.T @ splus + sz @ sz + sz
    w, vec = np.linalg.eigh(s2)
    return E, vec[:, abs(w) < 1e-6], vec[:, abs(w - 2) < 1e-6]


def spectra(h, v, npart=2):
    """All singlet and triplet energies; v[p,q,r,s] = (pq|rs)."""
    norb = len(h)
    E, singlets, triplets = sector(norb, npart)
    H = sum(h[p, q] * E[p][q] for p in range(norb) for q in range(norb))
    for p, q, r, s in np.argwhere(v != 0):
        term = E[p][q] @ E[r][s]
        if q == r:
            term = term - E[p][s]
        H = H + 0.5 * v[p, q, r, s] * term
    return (np.linalg.eigvalsh(singlets.T @ H @ singlets),
            np.linalg.eigvalsh(triplets.T @ H @ triplets))


def add_p_shell(v, orbitals, Upp, JH):
    for a in orbitals:
        v[a, a, a, a] = Upp
        for b in orbitals:
            if a != b:
                v[a, a, b, b] = Upp - 2 * JH
                v[a, b, a, b] = JH
                v[a, b, b, a] = JH


def chain(t1, t2, Delta, U, Upp, Upd=0.0, electrons=False):
    """Lowest singlet and triplet: metal 0, metal 1, one p orbital 2."""
    h = np.zeros((3, 3))
    h[2, 2] = U - Upp - Delta if electrons else Delta
    h[0, 2] = h[2, 0] = t1
    h[1, 2] = h[2, 1] = t2
    v = np.zeros((3,) * 4)
    v[0, 0, 0, 0] = v[1, 1, 1, 1] = U
    v[2, 2, 2, 2] = Upp
    for d in (0, 1):
        v[d, d, 2, 2] = v[2, 2, d, d] = Upd
    es, et = spectra(h, v, 4 if electrons else 2)
    return es[0], et[0]


def J_chain(*args, **kw):
    es, et = chain(*args, **kw)
    return et - es


def J_shell(theta, t, Delta, U, Upp, JH):
    """Exact J for bond angle theta with a complete ligand p shell."""
    h = np.diag([0.0, 0.0, Delta, Delta, Delta])
    h[0, 2] = h[2, 0] = t
    h[1, 2] = h[2, 1] = t * np.cos(theta)
    h[1, 3] = h[3, 1] = t * np.sin(theta)
    v = np.zeros((5,) * 4)
    v[0, 0, 0, 0] = v[1, 1, 1, 1] = U
    add_p_shell(v, (2, 3, 4), Upp, JH)
    es, et = spectra(h, v)
    return et[0] - es[0]


def J_two_ligands(t, Delta, U, Upp, JH):
    """Square of two metals and two ligands, all bond angles 90 degrees."""
    h = np.diag([0.0, 0.0] + [Delta] * 4)
    for metal, p in ((0, 2), (1, 3), (0, 4), (1, 5)):
        h[metal, p] = h[p, metal] = t
    v = np.zeros((6,) * 4)
    v[0, 0, 0, 0] = v[1, 1, 1, 1] = U
    add_p_shell(v, (2, 3), Upp, JH)
    add_p_shell(v, (4, 5), Upp, JH)
    es, et = spectra(h, v)
    return et[0] - es[0]


def quartic(energy):
    """Limit of energy(t)/t^4 for t -> 0, by extrapolation in t^2."""
    ts = np.array([0.10, 0.15, 0.20, 0.25])
    return np.polyfit(ts ** 2, [energy(t) / t ** 4 for t in ts], 3)[-1]


def formula_180(t, Delta, U, Upp):
    return 4 * t ** 4 / Delta ** 2 * (1 / U + 2 / (2 * Delta + Upp))


def formula_90(t, Delta, Upp, JH):
    mean = 2 * Delta + Upp - 2 * JH
    return -4 * t ** 4 / Delta ** 2 * 2 * JH / (mean ** 2 - JH ** 2)


def formula_angle(theta, t, Delta, U, Upp, JH):
    c2, s2, W = np.cos(theta) ** 2, np.sin(theta) ** 2, 2 * Delta + Upp
    return 4 * t ** 4 / Delta ** 2 * (
        c2 / U + (2 * c2 / 3) / (W + 2 * JH)
        + (1 + c2 / 3) / (W - JH) - s2 / (W - 3 * JH))


def close(a, b, rel=1e-3):
    # the relative tolerance covers the extrapolation to t = 0
    return abs(a - b) <= rel * abs(b)


# 180 degrees: fourth-order coefficient for several parameter sets
for D, u, up in ((4.0, 8.0, 4.0), (3.0, 10.0, 5.0), (5.0, 6.0, 2.0)):
    assert close(quartic(lambda t: J_chain(t, -t, D, u, up)),
                 formula_180(1, D, u, up))
# unequal hoppings enter as t1^2 t2^2
assert close(quartic(lambda t: J_chain(t, 0.6 * t, 4, 8, 4)),
             0.36 * formula_180(1, 4, 8, 4))
# each of the two channels survives alone when the other is closed
assert close(quartic(lambda t: J_chain(t, t, 4, 1e4, 4)),
             8 / (16 * 12), 3e-3)
assert close(quartic(lambda t: J_chain(t, t, 4, 8, 1e4)),
             4 / (16 * 8), 3e-3)
# metal-ligand repulsion shifts only the states with one ligand hole
assert close(quartic(lambda t: J_chain(t, t, 4, 8, 4, Upd=1.0)),
             4 / 5 ** 2 * (1 / 8 + 2 / 12))
# electron picture (four electrons) against hole picture (two holes)
assert abs(J_chain(0.5, 0.5, 4, 8, 4, electrons=True)
           - J_chain(0.5, 0.5, 4, 8, 4)) < 1e-10

# separate singlet and triplet energies, including the subtraction term
E4_singlet = quartic(lambda t: chain(t, t, 4, 8, 4)[0] + 2 * t ** 2 / 4)
E4_triplet = quartic(lambda t: chain(t, t, 4, 8, 4)[1] + 2 * t ** 2 / 4)
assert close(E4_triplet, 4 / 4 ** 3)
assert abs(E4_singlet - (4 / 4 ** 3 - 4 / (16 * 8) - 8 / (16 * 12))) < 1e-4
assert abs(chain(0.7, 0.7, 4, 8, 4)[1]
           - (2 - np.sqrt(4 + 2 * 0.7 ** 2))) < 1e-11

# Coulomb integrals of actual p functions: sign of JH and U' = Upp - 2 JH
mol = gto.M(atom="O 0 0 0", basis={"O": [[1, [1.0, 1.0]]]}, verbose=0)
g = mol.intor("int2e")
assert g[0, 1, 0, 1] > 0
assert abs(g[0, 0, 0, 0] - g[0, 0, 1, 1] - 2 * g[0, 1, 0, 1]) < 1e-10

# levels of two holes in the ligand p shell
Delta, U, Upp, JH, t0 = 4.0, 8.0, 4.0, 0.5, 0.5
v_p = np.zeros((3,) * 4)
add_p_shell(v_p, (0, 1, 2), Upp, JH)
p_singlets, p_triplets = spectra(np.zeros((3, 3)), v_p)
assert np.allclose(p_singlets, [Upp - JH] * 5 + [Upp + 2 * JH])
assert np.allclose(p_triplets, Upp - 3 * JH)

# 90 degrees: coefficient, no dependence on U, no J without Hund exchange
right = np.pi / 2
for D, up, jh in ((4.0, 4.0, 0.5), (3.0, 5.0, 0.8)):
    assert close(quartic(lambda t: J_shell(right, t, D, 8, up, jh)),
                 formula_90(1, D, up, jh))
assert abs(J_shell(right, t0, Delta, 8, Upp, JH)
           - J_shell(right, t0, Delta, 3, Upp, JH)) < 1e-11
assert abs(J_shell(right, 1.0, Delta, U, Upp, 0.0)) < 1e-11
assert close(quartic(lambda t: J_two_ligands(t, Delta, U, Upp, JH)),
             2 * formula_90(1, Delta, Upp, JH))

# general angle, including 180 degrees with the complete p shell
for deg in (95, 110, 135, 160, 180):
    th = np.radians(deg)
    assert abs(quartic(lambda t: J_shell(th, t, Delta, U, Upp, JH))
               - formula_angle(th, 1, Delta, U, Upp, JH)) < 1e-4

# the relative error of fourth order scales as t^2
def error_180(t):
    return formula_180(t, Delta, U, Upp) / J_chain(t, t, Delta, U, Upp) - 1


assert abs(error_180(0.125) / error_180(0.25) - 0.25) < 0.03

# worked example
to_K = 1 / physical_constants["Boltzmann constant in eV/K"][0]
J180 = formula_180(t0, Delta, U, Upp)
J90 = formula_90(t0, Delta, Upp, JH)
pref = 4 * t0 ** 4 / Delta ** 2
print(f"Delta = {Delta} eV, U = {U} eV, Upp = {Upp} eV")
print(f"JH = {JH} eV, U' = {Upp - 2 * JH} eV, t = {t0} eV")
print(f"two ligand holes, one orbital: 2Delta+Upp = {2*Delta+Upp} eV")
print(f"prefactor 4t^4/Delta^2 = {1e3 * pref:.4f} meV")
print(f"180 deg, metal channel (1/U)      = {1e3 * pref / U:.4f} meV")
print(f"180 deg, ligand channel           = "
      f"{1e3 * pref * 2 / (2 * Delta + Upp):.4f} meV")
print(f"180 deg, J fourth order = {1e3*J180:.4f} meV = {J180*to_K:.2f} K")
print(f"E4/t^4 from diagonalization, singlet = {E4_singlet:.5f} eV^-3")
print(f"E4/t^4 from diagonalization, triplet = {E4_triplet:.5f} eV^-3")
print(f"p^2 levels: triplet P = {p_triplets[0]:.2f} eV, "
      f"singlet D = {p_singlets[0]:.2f} eV, S = {p_singlets[-1]:.2f} eV")
print(f"90 deg, triplet pair energy = {2*Delta+p_triplets[0]:.2f} eV")
print(f"90 deg, singlet pair energy = {2*Delta+p_singlets[0]:.2f} eV")
print(f"90 deg, J fourth order = {1e3*J90:.4f} meV = {J90*to_K:.3f} K")
print(f"ratio |J90|/J180 = {abs(J90) / J180:.4f}")
full180 = formula_angle(np.pi, t0, Delta, U, Upp, JH)
print(f"180 deg, J fourth order, full p shell = {1e3 * full180:.4f} meV")
print("t (eV) | 180 deg: 4th order, exact | 90 deg: 4th order, exact (meV)")
for t in (0.125, 0.25, 0.5, 1.0):
    row = (formula_180(t, Delta, U, Upp), J_chain(t, t, Delta, U, Upp),
           formula_90(t, Delta, Upp, JH),
           J_shell(right, t, Delta, U, Upp, JH))
    print(f"{t:5.3f} | " + "  ".join(f"{1e3 * x:.5f}" for x in row))
for t in (0.125, 0.25, 0.5, 1.0):
    print(f"t = {t:5.3f} eV: 180 deg formula exceeds exact J by "
          f"{100 * error_180(t):.2f} %")
lo, hi = np.radians(90.0), np.radians(130.0)
th4 = brentq(lambda a: formula_angle(a, t0, Delta, U, Upp, JH), lo, hi)
thx = brentq(lambda a: J_shell(a, t0, Delta, U, Upp, JH), lo, hi)
print(f"sign-change angle, fourth order = {np.degrees(th4):.2f} deg")
print(f"sign-change angle, exact, t = {t0} eV = {np.degrees(thx):.2f} deg")
for deg in (90, 95, 100, 110, 135, 180):
    a = np.radians(deg)
    print(f"angle {deg:3d} deg: J fourth order = "
          f"{1e3 * formula_angle(a, t0, Delta, U, Upp, JH):.4f} meV, exact = "
          f"{1e3 * J_shell(a, t0, Delta, U, Upp, JH):.4f} meV")
print("all good")
```

Running it gives:

```
Delta = 4.0 eV, U = 8.0 eV, Upp = 4.0 eV
JH = 0.5 eV, U' = 3.0 eV, t = 0.5 eV
two ligand holes, one orbital: 2Delta+Upp = 12.0 eV
prefactor 4t^4/Delta^2 = 15.6250 meV
180 deg, metal channel (1/U)      = 1.9531 meV
180 deg, ligand channel           = 2.6042 meV
180 deg, J fourth order = 4.5573 meV = 52.89 K
E4/t^4 from diagonalization, singlet = -0.01042 eV^-3
E4/t^4 from diagonalization, triplet = 0.06250 eV^-3
p^2 levels: triplet P = 2.50 eV, singlet D = 3.50 eV, S = 5.00 eV
90 deg, triplet pair energy = 10.50 eV
90 deg, singlet pair energy = 11.50 eV
90 deg, J fourth order = -0.1294 meV = -1.502 K
ratio |J90|/J180 = 0.0284
180 deg, J fourth order, full p shell = 4.5660 meV
t (eV) | 180 deg: 4th order, exact | 90 deg: 4th order, exact (meV)
0.125 | 0.01780  0.01772  -0.00051  -0.00050
0.250 | 0.28483  0.27993  -0.00809  -0.00790
0.500 | 4.55729  4.25813  -0.12940  -0.11822
1.000 | 72.91667  56.68446  -2.07039  -1.49092
t = 0.125 eV: 180 deg formula exceeds exact J by 0.44 %
t = 0.250 eV: 180 deg formula exceeds exact J by 1.75 %
t = 0.500 eV: 180 deg formula exceeds exact J by 7.03 %
t = 1.000 eV: 180 deg formula exceeds exact J by 28.64 %
sign-change angle, fourth order = 99.56 deg
sign-change angle, exact, t = 0.5 eV = 99.45 deg
angle  90 deg: J fourth order = -0.1294 meV, exact = -0.1182 meV
angle  95 deg: J fourth order = -0.0937 meV, exact = -0.0849 meV
angle 100 deg: J fourth order = 0.0122 meV, exact = 0.0141 meV
angle 110 deg: J fourth order = 0.4199 meV, exact = 0.3951 meV
angle 135 deg: J fourth order = 2.2183 meV, exact = 2.0750 meV
angle 180 deg: J fourth order = 4.5660 meV, exact = 4.2664 meV
all good
```
